# Long-time displacement of an adatom in a row with reflecting ends: test program

```python
"""
Result under test: an adatom hopping among L sites of equal energy in a row
with reflecting ends has, averaged over uniformly distributed starting sites,
the long-time mean-square displacement (L^2 - 1)/6 in lattice spacings squared.

Symbols
  L        number of sites in the row
  gamma    hop rate per direction; s = gamma * time (dimensionless)
  W        generator of the master equation dp/dt = W p
  P[j, i]  probability of being at site j after starting at site i
  tau      slowest relaxation time of the row
  weight   Boltzmann weight of an end site relative to an inner site
A reflecting end means that the hop beyond the end does not occur.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm


def generator(rates, weights=None):
    """Generator for given barrier rates and site Boltzmann weights."""
    size = len(rates) + 1
    weights = np.ones(size) if weights is None else weights
    W = np.zeros((size, size))
    for j, rate in enumerate(rates):
        right, left = rate / weights[j], rate / weights[j + 1]
        W[j + 1, j] += right
        W[j, j] -= right
        W[j, j + 1] += left
        W[j + 1, j + 1] -= left
    return W


def displacement_by_start(P):
    """Mean-square displacement for each starting site, by definition."""
    site = np.arange(P.shape[0])
    return np.sum((site[:, None] - site[None, :]) ** 2 * P, axis=0)


def plateau_formula(L):
    return (L**2 - 1) / 6


def time_formula(L, s):
    """Derived mode sum for equal barriers."""
    a = np.arange(1, L, 2) * np.pi / (2 * L)
    amplitude = np.cos(a) ** 2 / np.sin(a) ** 4 / L**2
    return np.sum(amplitude * (1 - np.exp(-4 * np.sin(a) ** 2 * s)))


rng = np.random.default_rng(12)

# Symbolic average over independent uniform start and final sites.
n = sp.symbols("n", integer=True, positive=True)
i, j = sp.symbols("i j", integer=True, positive=True)
inner = sp.expand(sp.summation(sp.expand((i - j) ** 2), (i, 1, n)))
double_sum = sp.summation(inner, (j, 1, n)) / n**2
assert sp.simplify(double_sum - (n**2 - 1) / 6) == 0

# Evolution of the master equation, equal and random barriers.
worst_equal = worst_random = 0.0
for L in range(1, 13):
    P = expm(generator(np.ones(L - 1)) * 2000.0)
    by_start = displacement_by_start(P)
    worst_equal = max(worst_equal, abs(by_start.mean() - plateau_formula(L)))
    start = np.arange(1, L + 1)
    fixed_start = (L**2 - 1) / 12 + (start - (L + 1) / 2) ** 2
    assert np.allclose(by_start, fixed_start, atol=1e-7)
    P = expm(generator(rng.uniform(0.2, 2.0, L - 1)) * 5000.0)
    error = abs(displacement_by_start(P).mean() - plateau_formula(L))
    worst_random = max(worst_random, error)
assert worst_equal < 1e-7 and worst_random < 1e-7

# Decay rates, complete time dependence and initial slope.
worst_time = 0.0
for L in (2, 5, 8, 20):
    W = generator(np.ones(L - 1))
    numerical = np.sort(-np.linalg.eigvalsh(W))
    derived = 4 * np.sin(np.arange(L) * np.pi / (2 * L)) ** 2
    assert np.allclose(numerical, derived, atol=1e-11)
    for s in (0.03, 0.7, 6.0, 50.0, 400.0):
        evolved = displacement_by_start(expm(W * s)).mean()
        worst_time = max(worst_time, abs(evolved - time_formula(L, s)))
    small = 1e-5
    slope = displacement_by_start(expm(W * small)).mean() / small
    assert abs(slope - 2 * (L - 1) / L) < 1e-4
assert worst_time < 1e-8

# Direct simulation: Poisson-distributed attempts, outward hops refused.
sim_L, sim_s, walkers = 8, 100.0, 40000
first = rng.integers(0, sim_L, walkers)
position = first.copy()
attempts = rng.poisson(2 * sim_s, walkers)
for step in range(attempts.max()):
    trial = position + rng.choice([-1, 1], walkers)
    allowed = (trial >= 0) & (trial < sim_L) & (step < attempts)
    position = np.where(allowed, trial, position)
squares = (position - first) ** 2
sim_mean = squares.mean()
sim_error = squares.std(ddof=1) / np.sqrt(walkers)
assert abs(sim_mean - plateau_formula(sim_L)) < 5 * sim_error

# Worked example: assumed inputs for Nb on Nb(211).
L = 20
lattice = 3.30           # angstrom
barrier = 0.60           # eV, along the channel
attempt = 1.0e12         # 1/s
temperature = 400.0      # K
step_extra = 0.30        # eV, extra barrier at a descending step
side_barrier = 1.20      # eV, hop to a neighbouring channel
desorb_barrier = 6.0     # eV
end_shift = 0.05         # eV, possible energy shift of end sites
flux = 0.01              # monolayers per second
pressure = 1.0e-9        # Torr, residual nitrogen at 300 K
kB = const.physical_constants["Boltzmann constant in eV/K"][0]
kT = kB * temperature

along = lattice * np.array([-1, 1, 1]) / 2
across = lattice * np.array([0, 1, -1])
assert abs(along @ [2, 1, 1]) < 1e-12 and abs(across @ [2, 1, 1]) < 1e-12
spacing = np.linalg.norm(along)
site_area = np.linalg.norm(np.cross(along, across))

gamma = attempt * np.exp(-barrier / kT)
slow = 4 * np.sin(np.pi / (2 * L)) ** 2
tau = 1 / (slow * gamma)
read_time = 10 * tau
W = generator(np.ones(L - 1))
plateau = displacement_by_start(expm(W * 1e4)).mean()
assert abs(plateau - plateau_formula(L)) < 1e-6
a1 = np.pi / (2 * L)
first_share = np.cos(a1) ** 2 / np.sin(a1) ** 4 / L**2 / plateau

# Unequal end sites: evolution against the weighted-variance law.
shifted = {}
for name, energy in (("deeper", -end_shift), ("shallower", end_shift)):
    weights = np.ones(L)
    weights[[0, -1]] = np.exp(-energy / kT)
    evolved = displacement_by_start(
        expm(generator(np.ones(L - 1), weights) * 2e4)).mean()
    centred = np.arange(L) - (L - 1) / 2
    variance = np.sum(weights * centred**2) / weights.sum()
    assert abs(evolved - (L**2 - 1) / 12 - variance) < 1e-5
    shifted[name] = evolved

# Escape over the steps, treated by an absorbing generator.
escape = np.exp(-step_extra / kT)
leaky = W.copy()
leaky[0, 0] -= escape
leaky[-1, -1] -= escape
P = expm(leaky * gamma * read_time)
survival = P.sum() / L
lost = 1 - survival
survivor_msd = displacement_by_start(P).mean() / survival
assert abs(lost / (2 * escape * gamma * read_time / L) - 1) < 0.02

# Expected numbers of other disturbing events up to the reading time.
second_atom = flux * 3 * L * read_time
gas_mass = 28 * const.atomic_mass
impingement = pressure * const.torr / np.sqrt(
    2 * np.pi * gas_mass * const.k * 300.0)
gas_hits = impingement * site_area * 1e-20 * 3 * L * read_time
side_hops = 2 * attempt * np.exp(-side_barrier / kT) * read_time
desorptions = attempt * np.exp(-desorb_barrier / kT) * read_time

# Tunnelling factor of a parabolic barrier: thermal average and closed form.
u = const.h * attempt / (const.k * temperature)


def transmitted(x):
    return np.exp(-x) / (1 + np.exp(-2 * np.pi * x / u))


tunnel = sum(quad(transmitted, lo, hi, epsabs=1e-12, limit=200)[0]
             for lo, hi in ((-1, 0), (0, 1), (1, 40)))
assert abs(tunnel - (u / 2) / np.sin(u / 2)) < 1e-7

print("TESTS")
print(f"largest plateau error, equal barriers: {worst_equal:.1e} spacings^2")
print(f"largest plateau error, random barriers: {worst_random:.1e} spacings^2")
print(f"largest error of M(t) formula: {worst_time:.1e} spacings^2")
print(f"simulation, L = {sim_L}, {walkers} atoms: "
      f"{sim_mean:.3f} +/- {sim_error:.3f} spacings^2")
print(f"formula, L = {sim_L}: {plateau_formula(sim_L):.3f} spacings^2")
print("INPUTS (assumed values)")
print(f"sites in row: {L}")
print(f"lattice constant: {lattice:.2f} angstrom")
print(f"barrier along channel: {barrier:.2f} eV")
print(f"attempt frequency: {attempt:.1e} 1/s")
print(f"temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"extra barrier at step: {step_extra:.2f} eV")
print(f"sideways barrier: {side_barrier:.2f} eV")
print(f"desorption barrier: {desorb_barrier:.1f} eV")
print(f"end-site energy shift tried: {end_shift:.2f} eV")
print(f"flux: {flux:.2f} monolayer/s")
print(f"residual N2 pressure: {pressure:.1e} Torr at 300 K")
print("RESULTS")
print(f"site spacing: {spacing:.3f} angstrom")
print(f"area per site: {site_area:.2f} angstrom^2")
print(f"plateau: {plateau:.3f} spacings^2")
print(f"plateau: {plateau * spacing**2:.1f} angstrom^2 "
      f"= {plateau * spacing**2 / 100:.3f} nm^2")
print(f"rms displacement: {np.sqrt(plateau):.3f} spacings")
print(f"rms displacement: {np.sqrt(plateau) * spacing:.2f} angstrom "
      f"= {np.sqrt(plateau) * spacing / 10:.3f} nm")
print(f"plateau, start at end site: {(L-1)*(2*L-1)/6:.2f} spacings^2")
print(f"plateau, start at site {L//2}: "
      f"{displacement_by_start(expm(W * 1e4))[L//2 - 1]:.2f} spacings^2")
print(f"hop rate per direction: {gamma:.3e} 1/s")
print(f"slowest decay rate / hop rate: {slow:.5f}")
print(f"share of slowest mode in plateau: {first_share:.4f}")
for T in (300.0, 400.0, 500.0):
    settling = np.exp(barrier / (kB * T)) / (attempt * slow)
    print(f"settling time tau at {T:.0f} K: {settling:.3e} s")
for multiple in (0.1, 1.0, 3.0, 10.0):
    s = multiple / slow
    print(f"t = {multiple:.1f} tau: M = {time_formula(L, s):.3f}, "
          f"open row {2 * s:.2f} spacings^2")
print("NEGLECTED EFFECTS")
print(f"reading time 10 tau: {read_time:.3e} s")
for name, value in shifted.items():
    print(f"plateau, ends {name}: {value:.2f} spacings^2 "
          f"({100 * (value / plateau - 1):+.1f} %)")
print(f"fraction escaped over steps: {lost:.2e}")
print(f"M of atoms still in row: {survivor_msd:.3f} spacings^2")
print(f"expected further Nb arrivals, 3 rows: {second_atom:.2e}")
print(f"expected N2 impacts, 3 rows: {gas_hits:.2e}")
print(f"expected sideways hops: {side_hops:.2e}")
print(f"expected desorptions: {desorptions:.1e}")
print(f"tunnelling factor on hop rate: {tunnel:.5f}")
print("success")
```

Printed output:

```
TESTS
largest plateau error, equal barriers: 4.9e-12 spacings^2
largest plateau error, random barriers: 3.5e-11 spacings^2
largest error of M(t) formula: 1.8e-12 spacings^2
simulation, L = 8, 40000 atoms: 10.470 +/- 0.061 spacings^2
formula, L = 8: 10.500 spacings^2
INPUTS (assumed values)
sites in row: 20
lattice constant: 3.30 angstrom
barrier along channel: 0.60 eV
attempt frequency: 1.0e+12 1/s
temperature: 400 K; kT: 0.03447 eV
extra barrier at step: 0.30 eV
sideways barrier: 1.20 eV
desorption barrier: 6.0 eV
end-site energy shift tried: 0.05 eV
flux: 0.01 monolayer/s
residual N2 pressure: 1.0e-09 Torr at 300 K
RESULTS
site spacing: 2.858 angstrom
area per site: 13.34 angstrom^2
plateau: 66.500 spacings^2
plateau: 543.1 angstrom^2 = 5.431 nm^2
rms displacement: 8.155 spacings
rms displacement: 23.31 angstrom = 2.331 nm
plateau, start at end site: 123.50 spacings^2
plateau, start at site 10: 33.50 spacings^2
hop rate per direction: 2.756e+04 1/s
slowest decay rate / hop rate: 0.02462
share of slowest mode in plateau: 0.9860
settling time tau at 300 K: 4.878e-01 s
settling time tau at 400 K: 1.473e-03 s
settling time tau at 500 K: 4.533e-05 s
t = 0.1 tau: M = 6.835, open row 8.12 spacings^2
t = 1.0 tau: M = 42.379, open row 81.22 spacings^2
t = 3.0 tau: M = 63.236, open row 243.67 spacings^2
t = 10.0 tau: M = 66.497, open row 812.24 spacings^2
NEGLECTED EFFECTS
reading time 10 tau: 1.473e-02 s
plateau, ends deeper: 80.53 spacings^2 (+21.1 %)
plateau, ends shallower: 61.77 spacings^2 (-7.1 %)
fraction escaped over steps: 6.72e-03
M of atoms still in row: 66.482 spacings^2
expected further Nb arrivals, 3 rows: 8.84e-03
expected N2 impacts, 3 rows: 4.52e-04
expected sideways hops: 2.24e-05
expected desorptions: 3.7e-66
tunnelling factor on hop rate: 1.00060
success
```
